**Linear transfer of a weak amplitude grating with a disk source**

For a grating $t=1+\varepsilon\cos(2\pi fx)$, a focused circular pupil and a uniform disk source with $\sigma<1$, the linear image ripple is $2\varepsilon W(d)$ of the clear field, where $d=f\lambda/\mathrm{NA}$. $W$ is the fraction of the source disk covered by a pupil displaced by $d$: it is 1 up to $d=1-\sigma$, falls strictly, and is 0 from $d=1+\sigma$. The program asserts that the closed form of $W$ agrees with line quadrature of the overlap, and that it agrees with Abbe images summed over source points. It also asserts the chord formula for the slope, the three-halves law at the onset, and the second-order terms in $\varepsilon$. Further assertions cover defocus, phase gratings, sources larger than the pupil, and two limits of the vector model. For 248 nm, NA 0.60 and $\sigma=0.50$, the output places the end of the plateau at a pitch of 826.7 nm and the end of the transfer at 275.6 nm. A defocus of 200 nm lowers the transfer at 830 nm pitch from 1.000 to 0.941.

## Numerical verification

```python
"""
Result under test: a weak amplitude grating t = 1 + eps*cos(2 pi f x), lit by
a uniform disk source (radius sigma*NA/lambda, sigma < 1) and imaged in focus
by a circular pupil (radius NA/lambda), has the linear image term
2*eps*W(d)*cos(2 pi f x), relative to the clear field, with d = f*lambda/NA.
W is the fraction of the source disk inside a pupil displaced by d:
W = 1 up to d = 1-sigma, then falls strictly, and is 0 from d = 1+sigma.
All pupil and source coordinates are in units of NA/lambda.
"""
import numpy as np

wavelength = 248.0      # nm
NA = 0.60
sigma = 0.50
eps = 0.05              # amplitude of the transmission ripple
defocus = 200.0         # nm
spherical_rms = 0.02    # waves
sigma_error = 0.02
N_X = 16                # image samples in one grating period
u = 2*np.pi*np.arange(N_X)/N_X


def chord(d, s):
    """Common chord of the unit disk and a disk of radius s, distance d."""
    q2 = (1 + s - d)*(d + s - 1)*(d - s + 1)*(d + s + 1)
    return np.sqrt(max(q2, 0.0))/d


def transfer(d, s):
    """Closed form of W."""
    if d <= 1 - s:
        return 1.0
    if d >= 1 + s:
        return 0.0
    area = (s*s*np.arccos((d*d + s*s - 1)/(2*d*s))
            + np.arccos((d*d + 1 - s*s)/(2*d)) - d*chord(d, s)/2)
    return area/(np.pi*s*s)


def line_overlap(d, s, both=False, n=200001):
    """Source fraction passing one sideband (or both), by line quadrature."""
    angle = -np.pi/2 + np.pi*(np.arange(n) + 0.5)/n
    half_source = s*np.cos(angle)
    half_pupil = np.sqrt(1 - (s*np.sin(angle))**2)
    edge = np.minimum(half_source, half_pupil - d)
    if both:
        length = 2*np.maximum(edge, 0)
    else:
        length = np.maximum(edge + half_source, 0)
    return np.sum(length*half_source)*np.pi/n/(np.pi*s*s)


def source_points(s, n=401):
    c = (np.arange(n) - (n - 1)/2)*(2*s/n)
    x, y = np.meshgrid(c, c)
    inside = x*x + y*y <= s*s
    return x[inside], y[inside]


def pupil_phase(r2, z, spherical):
    """Phase in radians from defocus z (nm) and spherical (waves rms)."""
    r2 = np.minimum(r2, 1.0)
    focus = 2*np.pi*z/wavelength*(np.sqrt(1 - NA**2*r2) - 1)
    return focus + 2*np.pi*spherical*np.sqrt(5)*(6*r2**2 - 6*r2 + 1)


def abbe(t, d, s, z=0.0, spherical=0.0):
    """Mean, first and second cosine coefficients of the Abbe image."""
    x, y = source_points(s)
    order = np.fft.fftfreq(N_X)*N_X
    r2 = (x[:, None] + order*d)**2 + y[:, None]**2
    pupil = (r2 <= 1).astype(complex)
    if z or spherical:
        pupil *= np.exp(1j*pupil_phase(r2, z, spherical))
    field = np.fft.ifft(np.fft.fft(t)*pupil, axis=1)
    image = np.mean(np.abs(field)**2, axis=0)
    h = np.fft.fft(image).real/N_X
    return h[0], 2*h[1], 2*h[2]


def polarization(px, py, pol):
    """Unit field vector after bending the axial ray to direction (px, py)."""
    pz = np.sqrt(1 - px**2 - py**2)
    if pol == "x":
        e = (1 - px**2/(1 + pz), -px*py/(1 + pz), -px)
    else:
        e = (-px*py/(1 + pz), 1 - py**2/(1 + pz), -py)
    return np.array(e), pz


def vector_transfer(d, s, na, pol):
    """Linear transfer of |E|^2 in air with the aplanatic radiometric factor."""
    x, y = source_points(s)
    e0, c0 = polarization(na*x, na*y, pol)
    ok = (x + d)**2 + y**2 <= 1
    e1, c1 = polarization(na*(x[ok] + d), na*y[ok], pol)
    cross = np.sum(e0[:, ok]*e1, axis=0)/np.sqrt(c0[ok]*c1)
    return np.sum(cross)/np.sum(np.sum(e0**2, axis=0)/c0)


grating = 1 + eps*np.cos(u)

# Overlap area, flat part, strict fall, end and slope, for several sources
area_error = 0.0
slope_error = 0.0
for s in (0.3, 0.5, 0.8):
    for d in np.linspace(0.05, 1.95, 20):
        area_error = max(area_error, abs(transfer(d, s) - line_overlap(d, s)))
    inner = np.linspace(1 - s + 0.01, 1 + s - 0.01, 25)
    values = np.array([line_overlap(d, s, n=20001) for d in inner])
    assert np.all(np.diff(values) < 0)
    assert abs(line_overlap(0.99*(1 - s), s) - 1) < 1e-8
    assert line_overlap(1.001*(1 + s), s) == 0
    for d in (1 - 0.6*s, 1.0, 1 + 0.6*s):
        step = 1e-3
        numeric = (line_overlap(d + step, s)
                   - line_overlap(d - step, s))/(2*step)
        formula = -chord(d, s)/(np.pi*s*s)
        slope_error = max(slope_error, abs(numeric/formula - 1))
assert area_error < 1e-6
assert slope_error < 1e-4

# Soft onset of the fall
delta = 1e-3
onset_loss = 1 - line_overlap(1 - sigma + delta, sigma)
onset_law = (2/3*np.sqrt(8*sigma/(1 - sigma))*delta**1.5
             / (np.pi*sigma**2))
assert abs(onset_loss/onset_law - 1) < 0.01

# Complete Abbe images; tolerance 1e-3 covers the stepped disk edges
pitches = (1200.0, 830.0, 700.0, 500.0, 400.0, 350.0, 300.0, 270.0)
rows = []
for pitch in pitches:
    d = wavelength/(NA*pitch)
    W = transfer(d, sigma)
    W2 = line_overlap(d, sigma, both=True)
    mean, h1, h2 = abbe(grating, d, sigma)
    assert abs(h1/(2*eps) - W) < 1e-3
    assert abs((mean - 1)/(eps**2/2) - W) < 1e-3
    assert abs(h2/(eps**2/2) - W2) < 1e-3
    if d < 1 - sigma:
        assert abs(h1/(2*eps) - 1) < 1e-10
    rows.append((pitch, d, W, h1/(2*eps), W2))

# Cross terms of a grating with two harmonics, on the flat part
d_cross = 0.4
cross = []
for e in (eps, 2*eps):
    t = 1 + e*(np.cos(u) + 0.5*np.cos(2*u))
    cross.append(abbe(t, d_cross, sigma)[1] - 2*e)
assert abs(cross[1]/cross[0] - 4) < 1e-6
assert abs(cross[0]/(eps**2/2) - transfer(2*d_cross, sigma)) < 1e-3

# Defocus: average cosine of the phase difference, and loss of flatness
defocused = {}
aberrated = {}
sx, sy = source_points(sigma)
for pitch in (1200.0, 830.0, 500.0):
    d = wavelength/(NA*pitch)
    defocused[pitch] = abbe(grating, d, sigma, z=defocus)[1]/(2*eps)
    aberrated[pitch] = abbe(grating, d, sigma,
                            spherical=spherical_rms)[1]/(2*eps)
    r2 = (sx + d)**2 + sy**2
    difference = (pupil_phase(r2, defocus, 0)
                  - pupil_phase(sx**2 + sy**2, defocus, 0))
    average = np.mean((r2 <= 1)*np.cos(difference))
    assert abs(defocused[pitch] - average) < 1e-3
assert defocused[1200.0] - defocused[830.0] > 0.01

# A phase grating has no first harmonic in focus, but has one out of focus
d830 = wavelength/(NA*830.0)
phase_grating = np.exp(1j*eps*np.cos(u))
phase_focus = abbe(phase_grating, d830, sigma)[1]/(2*eps)
phase_defocus = abbe(phase_grating, d830, sigma, z=defocus)[1]/(2*eps)
assert abs(phase_focus) < 1e-4
assert abs(phase_defocus) > 0.1

# A source larger than the pupil acts as sigma = 1, without a flat part
large_source = []
for d in (0.2, 0.7, 1.3):
    mean, h1, _ = abbe(1 + 0.01*np.cos(u), d, 1.3)
    large_source.append(h1/(0.02*mean))
    assert abs(large_source[-1] - transfer(d, 1.0)) < 2e-3

# Vector fields: low-aperture limit and axial-source limit
assert abs(vector_transfer(0.9, sigma, 0.01, "x")
           - transfer(0.9, sigma)) < 1e-3
cos_order = np.sqrt(1 - (0.8*NA)**2)
assert abs(vector_transfer(0.8, 1e-3, NA, "x") - cos_order**0.5) < 1e-3
assert abs(vector_transfer(0.8, 1e-3, NA, "y") - cos_order**-0.5) < 1e-3

unit = wavelength/NA
print(f"wavelength {wavelength:.0f} nm, NA {NA:.2f}, sigma {sigma:.2f}")
print(f"ripple amplitude eps {eps:.3f}")
print(f"lambda/NA {unit:.1f} nm")
print(f"flat part ends: f = {1000*(1-sigma)/unit:.3f} 1/um, "
      f"pitch {unit/(1-sigma):.1f} nm")
print(f"transfer ends:  f = {1000*(1+sigma)/unit:.3f} 1/um, "
      f"pitch {unit/(1+sigma):.1f} nm")
print(f"flat-part image amplitude 2*eps = {2*eps:.3f} of clear field")
print("pitch(nm)  d      W formula  W Abbe   both sidebands W2")
for pitch, d, W, W_abbe, W2 in rows:
    print(f"{pitch:7.0f}  {d:.4f}  {W:.4f}    {W_abbe:.4f}   {W2:.4f}")
W500, two500 = rows[3][2], rows[3][4]
one500 = 2*(W500 - two500)
print(f"500 nm: source fraction with one sideband {one500:.4f}, "
      f"none {1-one500-two500:.4f}")
print(f"500 nm: image amplitude 2*eps*W = {2*eps*W500:.4f}")
print(f"W at d = 1: {transfer(1.0, sigma):.4f}")
print(f"slope dW/dd at d = 1: {-chord(1.0, sigma)/(np.pi*sigma**2):.4f}")
print(f"onset, delta = {delta:.3f}: loss {onset_loss:.3e}, "
      f"law {onset_law:.3e}")
print(f"largest area error {area_error:.1e}, "
      f"relative slope error {slope_error:.1e}")
print("Neglected effects")
print(f"flat part: mean shift eps^2/2 = {eps**2/2:.5f} of clear field")
print(f"two-harmonic grating, d = {d_cross:.1f}: relative change "
      f"of first harmonic {cross[0]/(2*eps):.4f}")
print(f"W with defocus {defocus:.0f} nm / spherical "
      f"{spherical_rms:.2f} wave rms")
for pitch in defocused:
    print(f"{pitch:7.0f} nm: {defocused[pitch]:.4f} / {aberrated[pitch]:.4f}")
print("vector W in air: field across lines / along lines / unpolarized")
for pitch in (1200.0, 830.0, 500.0):
    d = unit/pitch
    wx = vector_transfer(d, sigma, NA, "x")
    wy = vector_transfer(d, sigma, NA, "y")
    print(f"{pitch:7.0f} nm: {wx:.4f} / {wy:.4f} / {(wx+wy)/2:.4f}")
print(f"sigma {sigma+sigma_error:.2f}: flat part ends at pitch "
      f"{unit/(1-sigma-sigma_error):.1f} nm")
print(f"phase grating, 830 nm: response/(2*eps) in focus "
      f"{abs(phase_focus):.4f}, defocused {abs(phase_defocus):.4f}")
print("sigma 1.3, d = 0.2, 0.7, 1.3: W/clear field "
      + ", ".join(f"{v:.4f}" for v in large_source))
print("sigma 1.0, same d: W "
      + ", ".join(f"{transfer(d, 1.0):.4f}" for d in (0.2, 0.7, 1.3)))
print("all tests passed")
```

Printed output:

```
wavelength 248 nm, NA 0.60, sigma 0.50
ripple amplitude eps 0.050
lambda/NA 413.3 nm
flat part ends: f = 1.210 1/um, pitch 826.7 nm
transfer ends:  f = 3.629 1/um, pitch 275.6 nm
flat-part image amplitude 2*eps = 0.100 of clear field
pitch(nm)  d      W formula  W Abbe   both sidebands W2
   1200  0.3444  1.0000    1.0000   1.0000
    830  0.4980  1.0000    1.0000   1.0000
    700  0.5905  0.9403    0.9403   0.8805
    500  0.8267  0.6654    0.6654   0.3308
    400  1.0333  0.4059    0.4057   0.0000
    350  1.1810  0.2367    0.2367   0.0000
    300  1.3778  0.0581    0.0582   0.0000
    270  1.5309  0.0000    0.0000   0.0000
500 nm: source fraction with one sideband 0.6692, none -0.0000
500 nm: image amplitude 2*eps*W = 0.0665
W at d = 1: 0.4466
slope dW/dd at d = 1: -1.2328
onset, delta = 0.001: loss 7.584e-05, law 7.592e-05
largest area error 1.0e-11, relative slope error 4.9e-06
Neglected effects
flat part: mean shift eps^2/2 = 0.00125 of clear field
two-harmonic grating, d = 0.4: relative change of first harmonic 0.0087
W with defocus 200 nm / spherical 0.02 wave rms
   1200 nm: 0.9798 / 0.9863
    830 nm: 0.9412 / 0.9799
    500 nm: 0.5773 / 0.6498
vector W in air: field across lines / along lines / unpolarized
   1200 nm: 0.9897 / 1.0122 / 1.0009
    830 nm: 0.9781 / 1.0264 / 1.0023
    500 nm: 0.6062 / 0.6956 / 0.6509
sigma 0.52: flat part ends at pitch 861.1 nm
phase grating, 830 nm: response/(2*eps) in focus 0.0000, defocused 0.2336
sigma 1.3, d = 0.2, 0.7, 1.3: W/clear field 0.8729, 0.5636, 0.2350
sigma 1.0, same d: W 0.8729, 0.5636, 0.2351
all tests passed
```
